# Hot carriers and acoustic phonons: Davydov distribution and square-root drift law

## 1. Definitions and conventions

The algebra uses atomic units, $\hbar=e=m_e=1$, and the temperature $T$ is an energy. Numbers are in eV, Å and fs.

Carriers of mass $m$ move in an isotropic parabolic band, so that $E=p^2/2m$ and $v=p/m=\sqrt{2E/m}$. A constant force of magnitude $F$ acts along $+z$. For an electron this is opposite to the electric field; for unit charge the two magnitudes agree. The angle between $\mathbf p$ and the force is $\theta$, so a positive drift velocity $v_d$ points along the force.

The occupation $f(\mathbf p)$ is much less than one, and Pauli blocking is dropped. The system is uniform and steady. A prime means $d/dE$. The density of states $g(E)$ is proportional to $\sqrt E$; its constant factor cancels in every average.

The lattice stays at temperature $T$. Its acoustic phonons have $\omega=sq$, with sound speed $s$, and couple through a deformation potential $\Xi$. Optical phonons, impurities and collisions between carriers are left out.

## 2. The simplest case: elastic collisions and a weak force

**The mean free path.** For crystal volume $V$ and mass density $\rho$, the squared matrix element is

$$|M|^2=\frac{\Xi^2q}{2\rho sV},$$

multiplied by the phonon number $N$ for absorption and by $N+1$ for emission. If $\omega\ll T$, both factors are close to $T/\omega=T/(sq)$. The factor $q$ then cancels, and the two processes together have the strength

$$2|M|^2\frac{T}{sq}=\frac{\Xi^2T}{\rho s^2V}.$$

This does not depend on the scattering angle, so all final directions are equally likely. If the phonon energy is neglected in energy conservation, the number of final states per unit energy, without spin flip, is

$$V\int\frac{4\pi p'^2dp'}{(2\pi)^3}\,\delta(E'-E)=V\frac{mp}{2\pi^2}.$$

The golden rule multiplies the strength by $2\pi$ and by this number:

$$\frac1\tau=\frac{\Xi^2Tmp}{\pi\rho s^2}=\frac v\ell,\qquad \ell=\frac{\pi\rho s^2}{\Xi^2m^2T}.$$

The second equality uses $p=mv$. The mean free path $\ell$ is independent of energy: a faster carrier collides more often in time, but equally often per unit length.

**The response to the force.** The steady Boltzmann equation is $F\,\partial f/\partial p_z=C[f]$, where $C$ is the collision term. Keep two angular harmonics,

$$f=f_0(E)+f_1(E)\cos\theta .$$

Since $\partial E/\partial p_z=v\cos\theta$, the force acting on $f_0$ gives $Fvf_0'\cos\theta$. An isotropic collision erases the memory of direction, so the collision term for the first harmonic is $-f_1\cos\theta/\tau$. Equating the coefficients of $\cos\theta$,

$$f_1=-Fv\tau f_0'=-F\ell f_0'. \tag{1}$$

The second harmonic has been dropped; section 7 estimates it.

The drift velocity is the average of $v\cos\theta$. The angular average of $\cos^2\theta$ is $1/3$, hence

$$v_d=\frac{\int\sqrt E\,v f_1\,dE}{3\int\sqrt E f_0\,dE}
=-\frac{F\ell}{3}\sqrt{\frac2m}\,\frac{\int Ef_0'\,dE}{\int\sqrt E f_0\,dE}.$$

All integrals run from zero to infinity. Integration by parts gives $-\int Ef_0'\,dE=\int f_0\,dE$, because $Ef_0$ vanishes at both ends. Thus

$$v_d=\frac{F\ell}{3}\sqrt{\frac2m}\,\frac{\int f_0\,dE}{\int\sqrt E f_0\,dE}. \tag{2}$$

This holds for any $f_0$ within the two-harmonic approximation.

**Limit: no heating.** A very weak force leaves $f_0\propto e^{-E/T}$. The integrals are $T$ and $\Gamma(3/2)T^{3/2}=\tfrac12\sqrt\pi\,T^{3/2}$, so

$$v_d=\mu_0F,\qquad \mu_0=\frac{4\ell}{3\sqrt{2\pi mT}}. \tag{3}$$

The drift is linear, as it should be. But elastic collisions cannot remove the power $Fv_d$ that the force supplies. A steady state needs the small phonon energies neglected so far.

## 3. Adding the energy exchange

A carrier deflected through an angle $\alpha$ exchanges a phonon with $q^2=2p^2(1-\cos\alpha)$. For isotropic scattering the mean of $\cos\alpha$ is zero, and $\langle q^2\rangle=2p^2$. Half the mean squared energy change per unit time is therefore

$$D_{\rm ph}=\frac{s^2\langle q^2\rangle}{2\tau}=\frac{s^2p^2}{\tau}=\frac{2ms^2Ev}{\ell}, \tag{4}$$

where $p^2=2mE$ was used. Absorption and emission nearly balance, so the mean energy change is a small difference. It can be found without subtracting the two rates.

Let $n=gf_0$ be the number of carriers per unit energy, and $w(E,\epsilon)$ the rate of steps of size $\epsilon$, positive or negative. Carriers that cross $E$ upward in a step $\epsilon$ start between $E-\epsilon$ and $E$. For small steps the net upward flux is

$$J_{\rm ph}=\sum_\epsilon\int_{E-\epsilon}^{E}nw\,dE'
\simeq\sum_\epsilon\left[\epsilon nw-\frac{\epsilon^2}{2}(nw)'\right]
=An-(D_{\rm ph}n)',$$

where $A$ is the mean energy change per unit time. A negative $\epsilon$ reverses the limits and so counts downward crossings with a minus sign. Putting in $n=gf_0$,

$$J_{\rm ph}=\left[gA-(gD_{\rm ph})'\right]f_0-gD_{\rm ph}f_0'.$$

At zero force the lattice and the carriers are in equilibrium. By detailed balance the flux must vanish for $f_0=e^{-E/T}$, for which $f_0'=-f_0/T$. This fixes the bracket as $-gD_{\rm ph}/T$, and

$$J_{\rm ph}=-gD_{\rm ph}\left(f_0'+\frac{f_0}{T}\right). \tag{5}$$

It also gives $A$. Since $g\propto E^{1/2}$ and $D_{\rm ph}\propto E^{3/2}$, the product $gD_{\rm ph}$ goes as $E^2$, and $(gD_{\rm ph})'/g=2D_{\rm ph}/E$. Hence

$$A=D_{\rm ph}\left(\frac2E-\frac1T\right)=-\frac{2ms^2v}{\ell T}(E-2T). \tag{6}$$

A carrier above $2T$ loses energy on average, and one below $2T$ gains it.

**Limit: equilibrium.** The Maxwellian average of $A$ is proportional to $\int E(E-2T)e^{-E/T}dE=2T^3-2T^3=0$. There is no net heat flow, as required.

For $E\gg T$ a carrier loses the fraction $2ms^2/T$ of its energy per collision time. This is small when $ms^2\ll T$. Direction is then randomized many times before the energy changes appreciably, which is the meaning of quasi-elastic scattering.

## 4. First hot case: a Maxwellian with its own temperature

Shockley's estimate assumes that heating changes the temperature of the carriers but not the shape of $f_0$:

$$f_0\propto e^{-E/T_e}.$$

Equation (2) then gives (3) with $T$ replaced by $T_e$ under the root; $\ell$, set by the lattice, is unchanged. So $v_d=\mu_0F\sqrt{T/T_e}$, and the supplied power is

$$Fv_d=\frac{4F^2\ell}{3\sqrt{2\pi mT_e}}.$$

The power lost to phonons is the average of $-A$. It needs

$$\int E(E-2T)e^{-E/T_e}dE=2T_e^3-2TT_e^2=2T_e^2(T_e-T),$$

divided by $\tfrac12\sqrt\pi\,T_e^{3/2}$. With the prefactor of (6) and $v=\sqrt{2E/m}$,

$$P=\frac{2ms^2}{\ell T}\sqrt{\frac2m}\,\frac{4}{\sqrt\pi}\sqrt{T_e}\,(T_e-T)
=\frac{8\sqrt{2m}\,s^2}{\sqrt\pi\,\ell T}\sqrt{T_e}\,(T_e-T).$$

Setting $P=Fv_d$ and multiplying by $\sqrt{T_e}$ leaves the numerical factor $4/(3\sqrt2\cdot8\sqrt2)=1/12$:

$$T_e(T_e-T)=\frac{F^2\ell^2T}{12ms^2}=\frac{TE_F}{2},\qquad E_F\equiv\frac{F^2\ell^2}{6ms^2}. \tag{7}$$

The energy $E_F$ will acquire a direct meaning in section 5. From (3), $\ell^2=(9\pi/8)mT\mu_0^2$, so

$$\frac{E_F}{T}=\frac{3\pi}{16}u^2,\qquad u\equiv\frac{\mu_0F}{s}. \tag{8}$$

The positive root of the quadratic equation (7) is

$$\frac{T_e}{T}=\frac12\left[1+\sqrt{1+\frac{3\pi}{8}u^2}\,\right]. \tag{9}$$

**Limits.** For $u\ll1$, $T_e\to T$ and the drift is linear. For $u\gg1$, $T_e/T\to\sqrt{3\pi/32}\,u$, and

$$v_d\to\left(\frac{32}{3\pi}\right)^{1/4}\sqrt{s\mu_0F}\simeq1.36\sqrt{s\mu_0F}. \tag{10}$$

The exponent follows from two scalings. The supplied power varies as $F^2T_e^{-1/2}$ and, for hot carriers, the loss varies as $T_e^{3/2}$. Their balance requires $T_e\propto F$, so $v_d\propto F/\sqrt{T_e}\propto\sqrt F$. Heating sets in when the linear-response drift $\mu_0F$ becomes comparable with the speed of sound, not with the much larger thermal speed.

## 5. Letting the shape free: the Davydov distribution

The Maxwellian was an assumption. To find $f_0$, count the carriers that the force pushes out through a sphere of radius $p$ in momentum space. The outward flow per unit area is $Ff\cos\theta$. The part with $f_0$ averages to zero over the sphere, and the part with $f_1$ gives

$$J_F=4\pi p^2\,\frac{Ff_1}{3}.$$

In the same counting $g=4\pi p^2\,dp/dE=4\pi p^2/v$. With (1),

$$J_F=\frac{gvFf_1}{3}=-gD_Ff_0',\qquad D_F=\frac{F^2v\ell}{3}. \tag{11}$$

The force thus acts on the energy distribution as a diffusion. Between collisions a carrier gains or loses energy according to its direction, and collisions randomize that direction.

In the steady state $J_F+J_{\rm ph}$ cannot depend on $E$. Nothing enters or leaves at $E=0$, so the total flux is zero at every energy:

$$(D_{\rm ph}+D_F)f_0'+D_{\rm ph}\frac{f_0}{T}=0. \tag{12}$$

The ratio of the diffusion coefficients is

$$\frac{D_F}{D_{\rm ph}}=\frac{F^2v\ell}{3}\,\frac{\ell}{2ms^2Ev}=\frac{E_F}{E}.$$

So $E_F$ is the energy at which the force and the phonons spread the carriers in energy equally fast. Dividing (12) by $D_{\rm ph}f_0$,

$$\frac{f_0'}{f_0}=-\frac{E}{T(E+E_F)}=-\frac1T+\frac{E_F}{T}\,\frac1{E+E_F}, \tag{13}$$

and integrating,

$$f_0(E)=C\,e^{-E/T}\left(1+\frac{E}{E_F}\right)^{E_F/T}. \tag{14}$$

This is the Davydov distribution for a constant mean free path and acoustic phonons in equipartition. The constant $C$ fixes the carrier number.

**Limit: weak force.** As $E_F\to0$ at fixed $E>0$, the logarithm of the last factor, $(E_F/T)\ln(1+E/E_F)$, goes to zero, and the lattice Maxwellian returns.

By (13), the local temperature $-f_0/f_0'=T(1+E_F/E)$ falls with energy. No single temperature describes the distribution: it is flat near $E=0$ and steepens upward.

## 6. Strong force: the Druyvesteyn limit

For $E\ll E_F$ expand the logarithm of (14):

$$\ln\frac{f_0}{C}=-\frac ET+\frac{E_F}{T}\left[\frac{E}{E_F}-\frac{E^2}{2E_F^2}+\frac{E^3}{3E_F^3}-\dots\right]
=-\frac{E^2}{2TE_F}+\frac{E^3}{3TE_F^2}-\dots$$

The linear terms cancel. The leading term is the Druyvesteyn form

$$f_0\simeq C\,e^{-E^2/E_h^2},\qquad E_h^2=2TE_F=\frac{F^2\ell^2T}{3ms^2}. \tag{15}$$

The form requires the cubic term to be small compared with one, that is, $E\ll(3TE_F^2)^{1/3}$. At $E=E_h$ the cubic term equals $(2\sqrt2/3)\sqrt{T/E_F}$. The bulk of the carriers therefore obeys (15) when $E_F\gg T$, with corrections that decay as $1/F$. The far tail does not obey it.

For the drift, (2) needs

$$\int e^{-E^2/E_h^2}dE=\frac{\sqrt\pi}{2}E_h,\qquad
\int\sqrt E\,e^{-E^2/E_h^2}dE=\frac12\Gamma\!\left(\tfrac34\right)E_h^{3/2}.$$

The second follows from the substitution $t=E^2/E_h^2$. Hence

$$v_d=\frac{F\ell}{3}\sqrt{\frac{2\pi}{m}}\,\frac{1}{\Gamma(3/4)\sqrt{E_h}}
=\frac{\sqrt{2\pi}}{3\,\Gamma(3/4)}\sqrt{\frac{F\ell}{m}}\left(\frac{3ms^2}{T}\right)^{1/4}.$$

To compare with (10), use $F\ell=\tfrac34\sqrt{2\pi mT}\,\mu_0F$ from (3). Its square root contributes $\tfrac12\sqrt3\,(2\pi mT)^{1/4}\sqrt{\mu_0F}$. The powers of $m$ and $T$ cancel, and

$$v_d\to\frac{(6\pi)^{3/4}}{6\,\Gamma(3/4)}\sqrt{s\mu_0F}\simeq1.23\sqrt{s\mu_0F}. \tag{16}$$

Shockley's square-root law survives, with a smaller prefactor; his estimate is 10% above (16). Both calculations obtain $f_1$ from $f_0$ by the same relation (1) and use the same phonon loss rate (6), so the difference comes from the assumed shape of $f_0$.

The same substitution gives the mean energy,

$$\langle E\rangle\to\frac{\Gamma(5/4)}{\Gamma(3/4)}E_h\simeq0.740\,E_h.$$

The Maxwellian has $T_e\to E_h/2$ by (7), and mean energy $\tfrac32T_e=0.75E_h$. The two shapes thus have nearly the same mean energy.

## 7. Numbers for a model semiconductor

Take round parameters: $m=0.2\,m_e=0.01137$ eV fs²/Å², $s=0.05$ Å/fs, $T=0.025$ eV and $\ell=1000$ Å. Then $ms^2=2.84\times10^{-5}$ eV, and (3) gives $\mu_0=3.155\times10^4$ Å²/(eV fs).

For $F=2\times10^{-5}$ eV/Å, which is 2 kV/cm for unit charge, $F\ell=0.020$ eV and

$$E_F=\frac{(0.020)^2}{6\times2.843\times10^{-5}}=2.345\ \text{eV},\qquad
E_h=\sqrt{2\times0.025\times2.345}=0.342\ \text{eV}.$$

Thus $E_F/T=94$. The strong-force formula (16) gives

$$v_d=1.230\sqrt{0.05\times3.155\times10^4\times2\times10^{-5}}=0.2185\ \text{Å/fs}.$$

Quadrature of (2) with the full distribution (14) gives 0.211 Å/fs, or 21 km/s, about four times the speed of sound. The mean energy is 0.275 eV, against 0.253 eV from the limiting formula. Differences of this size are expected, since the cubic term at $E_h$ is about 0.1.

The table uses the same quadrature. The column $v_S$ is Shockley's estimate from (9). The exponent is $d\ln v_d/d\ln F$, found by changing $F$ by 1% either way.

| $F$ (eV/Å) | $\langle E\rangle$ (eV) | $v_d$ (Å/fs) | $v_S$ (Å/fs) | exponent |
|---|---|---|---|---|
| $10^{-7}$ | 0.038 | 0.00315 | 0.00315 | 1.00 |
| $10^{-6}$ | 0.042 | 0.0289 | 0.0300 | 0.87 |
| $5\times10^{-6}$ | 0.087 | 0.0956 | 0.104 | 0.63 |
| $2\times10^{-5}$ | 0.275 | 0.211 | 0.232 | 0.53 |
| $4\times10^{-5}$ | 0.528 | 0.304 | 0.335 | 0.52 |

The exponent approaches one half slowly, in keeping with corrections that decay as $1/F$.

**A solution without the expansions.** A Monte Carlo calculation follows 4000 carriers at each of two forces through free flights and random collisions. It keeps the full angular dependence, the Bose factors and energy conservation with the phonon included. It shares the band and the phonon coupling with the derivation, so it probes the approximations and not the model. Errors below are one standard error.

At $F=2\times10^{-5}$ eV/Å it gives $v_d=0.209\pm0.001$ Å/fs and $\langle E\rangle=0.275\pm0.001$ eV. The fraction of carriers above $1.5E_h$ is $0.099\pm0.002$. The Davydov distribution gives 0.098 and the Maxwellian at $T_e=0.184$ eV gives 0.134. The mean energies hardly distinguish the two shapes, but the tail does. At $5\times10^{-6}$ eV/Å the corresponding fractions are $0.207\pm0.003$, 0.210 and 0.212, and this measure cannot tell them apart.

**The two harmonics.** From (1) and (13),

$$\frac{f_1}{f_0}=\frac{F\ell E}{T(E+E_F)}.$$

For a strong force at $E=E_h$, use $E_h/E_F=2T/E_h$. The ratio becomes $2F\ell/E_h=2\sqrt{3ms^2/T}$, independent of the force. Hot carriers stay nearly isotropic because $ms^2\ll T$. In the main case the full expression gives 0.10. The force generates the second harmonic from $f_1$ much as it generates $f_1$ from $f_0$, through $f_2=-\tfrac23F\ell\,[f_1'-f_1/(2E)]$. With (15) this gives $f_2/f_0=\tfrac23(F\ell/E_h)^2(4E^2/E_h^2-1)$. At $E_h$ this is half of $(f_1/f_0)^2$, about 0.5% in the main case. It changes sign near $E_h/2$. At lower energy it stays of order $-0.2\%$ while $f_1/f_0$ goes to zero, so there it is not of order $(f_1/f_0)^2$. For $E\lesssim F\ell$ a single free flight changes the energy by its own size and (1) is inaccurate; about 1% of the carriers lie there in the main case. For $E\gg E_F$ the ratio $f_1/f_0$ tends to $F\ell/T=0.8$, and the expansion is unreliable there; very few carriers have such energies.

**Equipartition.** The largest phonon energy, for backscattering, is about $2sp$. Requiring $2sp\ll T$ and squaring gives

$$E\ll\frac{T^2}{8ms^2}=2.75\ \text{eV}.$$

At the mean energy of the main case $2sp/T=0.32$. For the last row of the table it is 0.44; that row lies beyond the forces compared with Monte Carlo, and its third digit should not be trusted. Because $\langle E\rangle$ grows with $F$, this condition eventually fails. The square-root law therefore belongs to an intermediate range: $\mu_0F\gg s$, but $E_h\ll T^2/(8ms^2)$.

**Other processes.** Carriers with more energy than an optical phonon can emit one and lose a large amount at once, which removes the small-step picture behind (5). Where this coupling is appreciable, the square-root law also needs $E_h$ to lie well above $T$ but well below the optical phonon energy. In Ge, GaAs and Si that energy is roughly 0.04 to 0.06 eV, about 1.5 to 2.5 times the $T$ used here; in GaN and SiC it is about 0.09 to 0.12 eV. In the table the exponent is still 0.63 at $F=5\times10^{-6}$ eV/Å, where $E_h=0.086$ eV, so at this temperature there is no room for such a range in these materials. The numbers above illustrate the acoustic model; they are not predictions for a real crystal near room temperature. Bands also depart from a parabola at high energy. Collisions between carriers that outpace the slow energy exchange with phonons, but remain much rarer than the phonon collisions themselves, drive $f_0$ toward a Maxwellian while leaving (1) nearly intact; section 4 is then the better starting point. Carrier collisions much more frequent than phonon collisions also reshape $f_1$: the distribution becomes a Maxwellian shifted by the drift momentum, (1) no longer holds, and the mobility at a given $T_e$ is $9\pi/32\simeq0.88$ of the value used in section 4.
